**Two-stage and one-shot Löwdin elimination at fixed energy**

The program tests that removing remote orbitals in two stages at one energy E gives the same effective Hamiltonian as removing them together. In the three-level model, e_a, e_b and e_c are level energies, and u, w and v are the couplings a–b, a–c and b–c. For a random nine-level Hermitian matrix, it asserts agreement between staged removal, joint removal and a result built from the projected resolvent. For three levels it asserts the closed mismatch formula, the path expansion and the self-consistent roots, and it compares second- and third-order terms in exact arithmetic at eight random integer points. At E = 0 the staged second-order rule gives the exact −0.0152 hartree, while the one-shot rule gives −0.0197 hartree, a mismatch of 0.122 eV. With denominators frozen at level energies, the staged results are −0.0138 or −0.0182 hartree, depending on the order of removal, against a true lowest eigenvalue of −0.0145 hartree.

## Program and output

```python
"""Two-stage and one-shot removal of remote orbitals (Loewdin partitioning).

Result under test: at one fixed energy E, removing remote set 2 and then
remote set 1 gives the same effective Hamiltonian as removing both together,
    H_P(E) = H_PP + H_PQ (E - H_QQ)^(-1) H_QP ,   Q = set 1 + set 2.
The second-order rule keeps only the diagonal of H_QQ in the denominator.
For three levels a, b, c it is exact when levels go one by one at fixed E,
but not when b and c go together. With denominators frozen at the level
energies, the staged results are approximate and depend on the order.

Symbols: e_a, e_b, e_c level energies; u = H_ab, w = H_ac, v = H_bc;
x = E - e_b, y = E - e_c. All energies are in hartree.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def fold(H, keep, drop, E):
    """Exact removal of the orbitals in drop at energy E."""
    A = E * np.eye(len(drop)) - H[np.ix_(drop, drop)]
    return (H[np.ix_(keep, keep)]
            + H[np.ix_(keep, drop)] @ np.linalg.solve(A, H[np.ix_(drop, keep)]))


def fold_second_order(H, keep, drop, E):
    """Removal with couplings inside the dropped set ignored."""
    g = 1.0 / (E - np.diag(H)[drop].real)
    return (H[np.ix_(keep, keep)]
            + (H[np.ix_(keep, drop)] * g) @ H[np.ix_(drop, keep)])


def from_resolvent(H, keep, E):
    """Effective Hamiltonian from eigenvectors and the projected resolvent."""
    energies, U = np.linalg.eigh(H)
    G = (U[keep] / (E - energies)) @ U[keep].conj().T
    return E * np.eye(len(keep)) - np.linalg.inv(G)


def remove_level(H, c, E=None):
    """Second-order removal of one level; E=None freezes level energies."""
    keep = [i for i in range(len(H)) if i != c]

    def g(i):
        return 1 / ((H[i][i] if E is None else E) - H[c][c])

    return [[H[i][j] + H[i][c] * H[c][j] * (g(i) + g(j)) / 2
             for j in keep] for i in keep]


def staged(H, first, E=None):
    """Remove level first (1 = b, 2 = c), then the other remote level."""
    return remove_level(remove_level(H, first, E), 1, E)[0][0]


def three_levels(ea, eb, ec, u, w, v):
    return np.array([[ea, u, w], [u, eb, v], [w, v, ec]], dtype=float)


def mismatch_formula(x, y, u, w, v):
    return (2*u*w*v + v**2 * (u**2/x + w**2/y)) / (x*y - v**2)


def third_order_terms(a, b, c, u, w, v):
    """True term, frozen rule with c first, frozen rule with b first."""
    return (2*u*w*v / ((a - b)*(a - c)),
            u*w*v/(a - b) * (1/(a - c) + 1/(b - c)),
            u*w*v/(a - c) * (1/(a - b) + 1/(c - b)))


# ---- General theorem on a random complex Hermitian matrix ----
rng = np.random.default_rng(7)
R = rng.normal(size=(9, 9)) + 1j * rng.normal(size=(9, 9))
H9 = 0.1 * (R + R.conj().T) + np.diag([0, .2, 3, 3.5, 4, 7, 7.5, 8, 9])
P, Q1, Q2, E9 = [0, 1], [2, 3, 4], [5, 6, 7, 8], -0.37
joint9 = fold(H9, P, Q1 + Q2, E9)
stage1 = fold(H9, P + Q1, Q2, E9)
two_stage9 = fold(stage1, P, Q1, E9)
error_stage = np.max(abs(two_stage9 - joint9))
error_resolvent = np.max(abs(two_stage9 - from_resolvent(H9, P, E9)))
assert error_stage < 1e-11
assert error_resolvent < 1e-9
A9 = E9 * np.eye(9) - H9
det_joint = np.linalg.det(A9[2:, 2:])
det_product = (np.linalg.det(A9[5:, 5:])
               * np.linalg.det(E9 * np.eye(3) - stage1[2:, 2:]))
assert abs(det_joint / det_product - 1) < 1e-10

# In larger blocks the second-order rule fails within the stages as well.
staged9_2 = fold_second_order(
    fold_second_order(H9, P + Q1, Q2, E9), P, Q1, E9)
joint9_2 = fold_second_order(H9, P, Q1 + Q2, E9)
block_error = np.max(abs(staged9_2 - joint9))
block_mismatch = np.max(abs(staged9_2 - joint9_2))
assert block_error > 1e-5 and block_mismatch > 1e-5

# ---- Three-level example at fixed E ----
ea, eb, ec, u, w, v, E = 0.0, 0.20, 0.50, 0.05, 0.06, 0.10, 0.0
H = three_levels(ea, eb, ec, u, w, v)
x, y = E - eb, E - ec
exact = from_resolvent(H, [0], E)[0, 0]
joint_exact = fold(H, [0], [1, 2], E)[0, 0]
c_first = staged(H, 2, E)
b_first = staged(H, 1, E)
one_shot = fold_second_order(H, [0], [1, 2], E)[0, 0]
after_c = remove_level(H, 2, E)
for value in (joint_exact, c_first, b_first):
    assert abs(value - exact) < 1e-12
mismatch = c_first - one_shot
assert abs(mismatch) > 1e-3
for _ in range(50):
    t = rng.uniform(0.02, 0.10, 3) * rng.choice([-1, 1], 3)
    b, c = rng.uniform(0.2, 0.4), rng.uniform(0.5, 0.9)
    M = three_levels(0, b, c, *t)
    direct = (from_resolvent(M, [0], -0.1)[0, 0]
              - fold_second_order(M, [0], [1, 2], -0.1)[0, 0])
    assert abs(direct - mismatch_formula(-0.1 - b, -0.1 - c, *t)) < 1e-12

# Explicit sum over paths through b and c, order by order in the couplings.
G0 = np.diag([1/x, 1/y])
hop = np.array([[0, v], [v, 0]])
edge = np.array([u, w])
paths = [edge @ G0 @ np.linalg.matrix_power(hop @ G0, n) @ edge
         for n in range(50)]
assert abs(ea + sum(paths) - exact) < 1e-12
assert abs(paths[1] - 2*u*w*v/(x*y)) < 1e-14

# Accidental coupling at which the mismatch vanishes although v is not zero.
v_zero = -2*u*w*x*y / (u**2*y + w**2*x)
H_zero = three_levels(ea, eb, ec, u, w, v_zero)
assert abs(from_resolvent(H_zero, [0], E)[0, 0]
           - fold_second_order(H_zero, [0], [1, 2], E)[0, 0]) < 1e-10

# Different energies in the two stages spoil the theorem.
E_other = 0.20
mixed = remove_level(remove_level(H, 2, E_other), 1, E)[0][0]
assert abs(mixed - exact) > 1e-4

# E equal to e_c: removal of c first is singular, the joint result is not.
at_ec = fold(H, [0], [1, 2], ec)[0, 0]
assert abs(staged(H, 1, ec) - at_ec) < 1e-12
for shift in (-1e-6, 1e-6):
    assert abs(staged(H, 2, ec + shift) - at_ec) < 1e-4

# Self-consistent energies against direct diagonalization.
lowest = np.linalg.eigvalsh(H)[0]
root_staged = brentq(lambda z: z - staged(H, 2, z), -0.05, 0, xtol=1e-14)
root_one_shot = brentq(
    lambda z: z - fold_second_order(H, [0], [1, 2], z)[0, 0],
    -0.05, 0, xtol=1e-14)
lowest_without_v = np.linalg.eigvalsh(three_levels(ea, eb, ec, u, w, 0))[0]
assert abs(root_staged - lowest) < 1e-12
assert abs(root_one_shot - lowest_without_v) < 1e-12

# ---- Frozen level energies ----
frozen_after_c = remove_level(H, 2)
frozen_c = staged(H, 2)
frozen_b = staged(H, 1)
frozen_joint = ea + u**2/(ea - eb) + w**2/(ea - ec)
values = [frozen_c, frozen_b, frozen_joint, lowest]
assert min(abs(p - q) for i, p in enumerate(values)
           for q in values[:i]) > 1e-4


def canonical_error(scale):
    """Frozen rule against exact unitary block diagonalization for a, b."""
    M = three_levels(ea, eb, ec, scale*u, scale*w, scale*v)
    energies, U = np.linalg.eigh(M)
    left, _, right = np.linalg.svd(U[:2, :2])
    W = left @ right
    return np.max(abs((W * energies[:2]) @ W.T - np.array(remove_level(M, 2))))


error_ratio = canonical_error(0.02) / canonical_error(0.01)
assert 7 < error_ratio < 9

# ---- Exact orders in a common coupling scale s, at random integer points ----
s = sp.Symbol("s")


def series(expression):
    """Exact power-series coefficients of s^0 to s^3 of a rational function."""
    top, bottom = sp.fraction(sp.cancel(sp.together(expression)))
    n = sp.Poly(top, s).all_coeffs()[::-1] + [sp.Integer(0)] * 4
    d = sp.Poly(bottom, s).all_coeffs()[::-1] + [sp.Integer(0)] * 4
    c = []
    for k in range(4):
        c.append((n[k] - sum(d[j]*c[k - j] for j in range(1, k + 1))) / d[0])
    return c


def draw(low, high):
    return sp.Integer(int(rng.integers(low, high)))


for _ in range(8):
    A = draw(0, 4)
    B = A + draw(2, 7)
    C = B + draw(2, 7)
    Z = A - draw(1, 6)
    U_, W_, V_ = [draw(1, 6) * (-1)**draw(0, 2) for _ in range(3)]
    Hs = [[A, s*U_, s*W_], [s*U_, B, s*V_], [s*W_, s*V_, C]]
    second_fixed = U_**2/(Z - B) + W_**2/(Z - C)
    second_frozen = U_**2/(A - B) + W_**2/(A - C)
    third_true, third_c, third_b = third_order_terms(A, B, C, U_, W_, V_)
    for first, third in ((2, third_c), (1, third_b)):
        fixed = series(staged(Hs, first, Z))
        frozen = series(staged(Hs, first))
        assert fixed[2] == second_fixed
        assert fixed[3] == 2*U_*W_*V_/((Z - B)*(Z - C))
        assert frozen[2] == second_frozen
        assert frozen[3] == third
    # The true eigenvalue must satisfy the secular equation order by order.
    trial = A + s**2*second_frozen + s**3*third_true
    secular = sp.expand((trial*sp.eye(3) - sp.Matrix(Hs)).det())
    assert all(secular.coeff(s, n) == 0 for n in range(4))
third_values = third_order_terms(ea, eb, ec, u, w, v)


def show(label, value, unit="hartree"):
    print(f"{label}: {value:.6f} {unit}")


print("General nine-level test")
print(f"two-stage minus joint, largest element: {error_stage:.1e} hartree")
print(f"two-stage minus resolvent result: {error_resolvent:.1e} hartree")
show("staged second order minus exact, largest element", block_error)
show("staged minus one-shot second order, largest", block_mismatch)
print("Three-level inputs")
for name, value in (("e_a", ea), ("e_b", eb), ("e_c", ec), ("u = H_ab", u),
                    ("w = H_ac", w), ("v = H_bc", v), ("fixed E", E)):
    print(f"{name}: {value:.2f} hartree")
print("Fixed-E results")
show("x = E - e_b", x)
show("y = E - e_c", y)
show("after removing c: level a", after_c[0][0])
show("after removing c: level b", after_c[1][1])
show("after removing c: coupling a-b", after_c[0][1])
show("exact joint effective energy", joint_exact)
show("staged second order, c first", c_first)
show("staged second order, b first", b_first)
show("one-shot second order", one_shot)
show("mismatch, staged minus one-shot", mismatch)
show("the same mismatch", mismatch * HARTREE_EV, "eV")
for n in range(4):
    show(f"path sum, order {n + 2} term", paths[n])
show("accidental v with zero mismatch", v_zero)
show("c removed at other energy", E_other)
show("result with these unequal stage energies", mixed)
show("joint effective energy at E = e_c", at_ec)
print("Self-consistent results")
show("lowest eigenvalue of full matrix", lowest)
show("root of staged equation", root_staged)
show("root of one-shot second-order equation", root_one_shot)
show("lowest eigenvalue with v deleted", lowest_without_v)
show("one-shot root error", root_one_shot - lowest)
show("the same root error", (root_one_shot - lowest) * HARTREE_EV, "eV")
print("Frozen-energy results")
show("after removing c: level a", frozen_after_c[0][0])
show("after removing c: level b", frozen_after_c[1][1])
show("after removing c: coupling a-b", frozen_after_c[0][1])
show("staged, c first", frozen_c)
show("staged, b first", frozen_b)
show("one-shot", frozen_joint)
show("staged c first minus one-shot", frozen_c - frozen_joint)
show("the same difference", (frozen_c - frozen_joint) * HARTREE_EV, "eV")
show("true third-order term", third_values[0])
show("third-order term, c first", third_values[1])
show("third-order term, b first", third_values[2])
print(f"frozen-rule error ratio on halving couplings: {error_ratio:.3f}")
print("done: every assertion held")
```

Printed output:

```
General nine-level test
two-stage minus joint, largest element: 5.6e-17 hartree
two-stage minus resolvent result: 1.8e-15 hartree
staged second order minus exact, largest element: 0.000664 hartree
staged minus one-shot second order, largest: 0.000394 hartree
Three-level inputs
e_a: 0.00 hartree
e_b: 0.20 hartree
e_c: 0.50 hartree
u = H_ab: 0.05 hartree
w = H_ac: 0.06 hartree
v = H_bc: 0.10 hartree
fixed E: 0.00 hartree
Fixed-E results
x = E - e_b: -0.200000 hartree
y = E - e_c: -0.500000 hartree
after removing c: level a: -0.007200 hartree
after removing c: level b: 0.180000 hartree
after removing c: coupling a-b: 0.038000 hartree
exact joint effective energy: -0.015222 hartree
staged second order, c first: -0.015222 hartree
staged second order, b first: -0.015222 hartree
one-shot second order: -0.019700 hartree
mismatch, staged minus one-shot: 0.004478 hartree
the same mismatch: 0.121847 eV
path sum, order 2 term: -0.019700 hartree
path sum, order 3 term: 0.006000 hartree
path sum, order 4 term: -0.001970 hartree
path sum, order 5 term: 0.000600 hartree
accidental v with zero mismatch: 0.304569 hartree
c removed at other energy: 0.200000 hartree
result with these unequal stage energies: -0.017400 hartree
joint effective energy at E = e_c: -0.168000 hartree
Self-consistent results
lowest eigenvalue of full matrix: -0.014531 hartree
root of staged equation: -0.014531 hartree
root of one-shot second-order equation: -0.018392 hartree
lowest eigenvalue with v deleted: -0.018392 hartree
one-shot root error: -0.003861 hartree
the same root error: -0.105066 eV
Frozen-energy results
after removing c: level a: -0.007200 hartree
after removing c: level b: 0.166667 hartree
after removing c: coupling a-b: 0.034000 hartree
staged, c first: -0.013849 hartree
staged, b first: -0.018211 hartree
one-shot: -0.019700 hartree
staged c first minus one-shot: 0.005851 hartree
the same difference: 0.159220 eV
true third-order term: 0.006000 hartree
third-order term, c first: 0.008000 hartree
third-order term, b first: 0.001000 hartree
frozen-rule error ratio on halving couplings: 7.940
done: every assertion held
```
